\section{Ligand and strain shift of the d-band centre at fixed filling}

A Pt monolayer compressed on a Ru surface differs from a Pt surface layer in two ways: its lateral bonds are shorter, and its lower neighbours are another element. Both changes alter the width of the local d band. At fixed filling, a change of width moves the band centre relative to the Fermi level. This page derives the shift twice and then applies it to a model monolayer.

\subsection{Conventions and result}

Atom $i$ carries five orthonormal d orbitals $|im\rangle$, hence $g=10$ states with spin. Its on-site block of the one-electron Hamiltonian $H$ is $\varepsilon_d$ times the unit matrix. The mean-square coupling to neighbour $j$ is
\begin{equation}
V_j^2=\frac15\sum_{m,m'}\left|\langle jm'|H|im\rangle\right|^2 .
\end{equation}
Couplings to all other states are set to zero. The coupling law is taken as
\begin{equation}
V_j=C\,\frac{(r_i r_j)^{3/2}}{d_j^{5}},\qquad C>0,
\label{eq:law}
\end{equation}
with d-orbital radii $r_i,r_j$, bond length $d_j$ and a common constant $C$.

The local density of states per orbital and spin, $\rho(E)$, is averaged over the five orbitals and normalised to one. It is a rectangle of width $W$ and height $1/W$, centred at $\varepsilon_d$. The temperature is zero, and $f$ is the filled fraction, $0<f<1$. A bond strain $s_j$ changes $d_j$ to $d_j(1+s_j)$, so tension is positive. ``Upward'' means that $\Delta=\varepsilon_d-E_F$ increases. A late transition metal is one with $f>1/2$, an early one has $f<1/2$.

The result to be derived is
\begin{equation}
\Delta=\left(\tfrac12-f\right)W,\qquad W^2=12\sum_j V_j^2 ,
\label{eq:result}
\end{equation}
and, to first order at fixed $f$, $r_i$ and number of neighbours,
\begin{equation}
\delta\Delta=\left(\tfrac12-f\right)W\sum_j w_j\left(\tfrac32\,\frac{\delta r_j}{r_j}-5s_j\right),
\qquad w_j=\frac{V_j^2}{\sum_k V_k^2}.
\label{eq:shift}
\end{equation}
The term in $\delta r_j$ is the ligand part, and the term in $s_j$ is the strain part. If all bonds have the same strain $s$ and the radii stay fixed, then
\begin{equation}
\frac{\delta W}{W}=-5s,\qquad \delta\Delta=5s\left(f-\tfrac12\right)W .
\label{eq:uniform}
\end{equation}
Tension therefore moves the centre upward for a late metal and downward for an early one. Compression does the reverse.

\subsection{Derivation 1: moments and state counting}

\paragraph{Width.} The second moment of $\rho$ about $\varepsilon_d$ is a diagonal element of $(H-\varepsilon_d)^2$, averaged over the orbitals. Inserting a complete set of states gives
\begin{equation}
\mu_2=\frac15\sum_m\langle im|(H-\varepsilon_d)^2|im\rangle=\sum_j V_j^2 .
\end{equation}
The terms with both states on atom $i$ vanish, because the on-site block of $H-\varepsilon_d$ is zero. The on-site energies of the neighbours do not enter. For the rectangle,
\begin{equation}
\mu_2=\int_{-W/2}^{W/2}\frac{x^2}{W}\,dx=\frac{W^2}{12}.
\end{equation}
Equating the two expressions gives the width in \eqref{eq:result}.

\paragraph{Centre.} The filled fraction is the area of the rectangle below $E_F$:
\begin{equation}
f=\int_{\varepsilon_d-W/2}^{E_F}\frac{dE}{W}=\frac{E_F-\varepsilon_d}{W}+\frac12 .
\end{equation}
Solving for $\varepsilon_d-E_F$ gives $\Delta=(1/2-f)W$.

\paragraph{Shift.} With $f$ fixed, $\delta\Delta=(1/2-f)\,\delta W$. Differentiating $W^2=12\sum_jV_j^2$ gives
\begin{equation}
\frac{\delta W}{W}=\frac{\sum_jV_j\,\delta V_j}{\sum_kV_k^2}=\sum_jw_j\frac{\delta V_j}{V_j}.
\end{equation}
The logarithm of \eqref{eq:law}, varied at fixed $r_i$, gives
\begin{equation}
\frac{\delta V_j}{V_j}=\frac32\,\frac{\delta r_j}{r_j}-5s_j .
\label{eq:dv}
\end{equation}
Substitution yields \eqref{eq:shift}. Since the weights $w_j$ sum to one, equal strains yield \eqref{eq:uniform}.

\subsection{Derivation 2: electron escape and band energy}

\paragraph{Width.} Place an electron in $|im\rangle$ at time $t=0$ and measure energies from $\varepsilon_d$. The Schr\"odinger equation gives the amplitude on a neighbouring orbital as $-it\langle jm'|H|im\rangle/\hbar+O(t^2)$. The other orbitals of atom $i$ receive no amplitude at first order. Averaged over $m$, the probability of having left the initial orbital is
\begin{equation}
P(t)=\frac{t^2}{\hbar^2}\sum_jV_j^2+O(t^3).
\end{equation}
The amplitude $a_m(t)$ to remain has no term linear in $t$, so $|a_m|^2=1+2\,\mathrm{Re}(a_m-1)+O(t^4)$. Conservation of the norm then fixes the real part of the average amplitude $A(t)$:
\begin{equation}
\mathrm{Re}\,A(t)=1-\frac{P(t)}{2}+O(t^4)=1-\frac{t^2}{2\hbar^2}\sum_jV_j^2+O(t^3).
\end{equation}
The same amplitude is the Fourier transform of the rectangle:
\begin{equation}
A(t)=\int_{-W/2}^{W/2}\frac{e^{-ixt/\hbar}}{W}\,dx
=\frac{\sin(Wt/2\hbar)}{Wt/2\hbar}
=1-\frac{W^2t^2}{24\hbar^2}+O(t^4).
\end{equation}
Comparing the terms in $t^2$ gives $W^2=12\sum_jV_j^2$.

\paragraph{Centre.} The occupied states fill a strip of height $fW$ above the band bottom, so their mean energy is $\varepsilon_d-W/2+fW/2$. With $N=gf$ electrons the local band energy is
\begin{equation}
U=N\varepsilon_d+B,\qquad B=-\frac g2\,f(1-f)\,W .
\end{equation}
At zero temperature, adding charge $dN$ to a fixed spectrum costs $E_F\,dN$. Therefore
\begin{equation}
E_F=\left(\frac{\partial U}{\partial N}\right)_{\varepsilon_d,W}
=\varepsilon_d+\frac1g\frac{\partial B}{\partial f}
=\varepsilon_d+\left(f-\tfrac12\right)W ,
\end{equation}
which is again $\Delta=(1/2-f)W$.

\paragraph{Shift.} Regard $B$ as a function of $f$ and of the couplings. The width formula gives $\partial W/\partial\ln V_j=w_jW$, hence $\partial B/\partial\ln V_j=w_jB$. The order of differentiation can be exchanged:
\begin{equation}
\left(\frac{\partial(E_F-\varepsilon_d)}{\partial\ln V_j}\right)_{f}
=\frac1g\frac{\partial}{\partial f}\frac{\partial B}{\partial\ln V_j}
=\frac{w_j}{g}\frac{\partial B}{\partial f}
=w_j\left(f-\tfrac12\right)W .
\end{equation}
The shift of the centre thus follows from how the energy gained by stronger bonds depends on filling. Reversing the sign to obtain $\Delta$, multiplying by \eqref{eq:dv} and summing over $j$ gives \eqref{eq:shift}. Equal strains again give \eqref{eq:uniform}.

\subsection{A model of the compressed monolayer}

Take an atom with six lateral and three lower neighbours, all initially with equal couplings, so that each $w_j=1/9$. The assumed initial width is 7~eV and the assumed filling is 0.9. The lateral bonds are then compressed by an assumed 2.5\,\%. The lower neighbours are replaced by atoms whose d-orbital radius is larger by an assumed 2\,\%, at unchanged bond length, which is a further assumption.

The strain part of \eqref{eq:shift} lowers $\Delta$ by
\begin{equation}
\left(f-\tfrac12\right)W\cdot\tfrac69\cdot5|s|=0.233\ \mathrm{eV},
\end{equation}
and the ligand part lowers it by
\begin{equation}
\left(f-\tfrac12\right)W\cdot\tfrac39\cdot\tfrac32\,\frac{\delta r}{r}=0.0280\ \mathrm{eV}.
\end{equation}
Together they give 0.261~eV. Inserting the changed couplings into \eqref{eq:result} without expanding gives a larger lowering, 0.283~eV. If all nine bonds were compressed by the same amount and the radii stayed fixed, \eqref{eq:uniform} would give 0.350~eV. These numbers belong to the model, since they rest on its assumed parameters.

\subsection{What each route assumes}

\paragraph{Both routes} assume independent electrons, orthonormal orbitals, an unsplit on-site block, zero temperature and the coupling law \eqref{eq:law}. Both also assume that the band is rectangular before and after the change, and that $f$, $r_i$ and the number of neighbours stay fixed. The shift formulas are first order in $s_j$ and $\delta r_j/r_j$.

\paragraph{Derivation 1} obtains the width from the second moment and defines $E_F$ as the upper limit of the filled area. It needs no expression for the energy. It also shows what remains when the rectangle is given up. Let the band keep any fixed shape with a finite second moment, scaled by $\sigma=(\sum_jV_j^2)^{1/2}$, with states at the Fermi level. The filling then fixes the ratio $x_f=(E_F-\varepsilon_d)/\sigma$, so $\Delta=-x_f\sigma$. Equal strains give $\delta\Delta=-5s\Delta$. The rectangle supplies the value $x_f=\sqrt{12}\,(f-1/2)$.

\paragraph{Derivation 2} obtains the width from norm-conserving time evolution and defines $E_F$ as the energy cost of added charge. It needs a band energy that is a sum of one-electron energies, a spectrum that stays fixed while charge is added, and continuous second derivatives of $B$ in $f$ and $V_j$. The expression for $B$ meets the last condition for $0<f<1$ and $V_j>0$.